# Relativistic Hyperfine Splitting of Hydrogenic 1s and 2s States

## Definitions and conventions

An electron of charge $-e$ and mass $m$ moves around a fixed nucleus of charge $Ze$. The nucleus is a point, both as a charge and as a magnetic dipole $\boldsymbol\mu=(\mu_I/I)\,\mathbf I$, with $\mathbf I$ in units of $\hbar$. Define

$$\zeta=Z\alpha,\quad \gamma=\sqrt{1-\zeta^2},\quad k=\frac{mc}{\hbar},\quad x=kr,\quad \varepsilon=\frac{E}{mc^2}.$$

The energy $E$ includes the rest energy. For an $ns_{1/2}$ state define also

$$\nu=n-1+\gamma,\qquad N=\sqrt{\nu^2+\zeta^2}.$$

The Fermi value is the contact splitting computed with the Schrödinger density $|\psi_n(0)|^2=Z^3/(\pi n^3a_0^3)$, infinite nuclear mass and electron $g$-factor 2. The ratio of the Dirac splitting to it is called $R_n$. The results to be derived are

$$R_1=\frac{1}{\gamma(2\gamma-1)}=1+\frac32\zeta^2+\dots,\qquad R_2=\frac{8(N+1)}{N^3\gamma(4\gamma^2-1)}=1+\frac{17}{8}\zeta^2+\dots$$

In $R_2$, $N$ takes its $n=2$ value, $N^2=2(1+\gamma)$. Both results are of first order in the nuclear dipole and need $\gamma>1/2$. Nuclear size, recoil and radiative corrections are left out.

## The radial integral behind the splitting

Let $\chi$ be a constant, normalized two-component spinor and $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$. An $s_{1/2}$ state has the form

$$\psi=\sqrt{\frac{k}{4\pi}}\;\frac1r\begin{pmatrix}P\,\chi\\-iQ\,\sigma_r\chi\end{pmatrix},\qquad \int_0^\infty(P^2+Q^2)\,dx=1,$$

with real $P(x)$ and $Q(x)$. Since $\sigma_r$ is a scalar under joint rotations of space and spin, the total angular momentum acts on $\chi$ as $\boldsymbol\sigma/2$.

For radial functions $f$ and $g$,

$$\boldsymbol\sigma\cdot\mathbf p\,f\chi=-i\hbar f'\sigma_r\chi,\qquad \boldsymbol\sigma\cdot\mathbf p\,g\sigma_r\chi=-i\hbar\left(g'+\frac{2g}{r}\right)\chi.$$

The second relation is the divergence of $g\hat{\mathbf r}$, whose curl vanishes. With $f=P/r$ and $g=Q/r$, the Dirac equation with potential energy $-\zeta\hbar c/r$ becomes, with primes now meaning $d/dx$,

$$P'=\frac Px+\left(\varepsilon+1+\frac\zeta x\right)Q,\qquad Q'=-\frac Qx-\left(\varepsilon-1+\frac\zeta x\right)P. \tag{1}$$

The nuclear dipole enters through $\mathbf p\to\mathbf p+e\mathbf A$, which gives

$$H'=ec\,\boldsymbol\alpha\cdot\mathbf A,\qquad \mathbf A=\frac{\mu_0}{4\pi}\frac{\boldsymbol\mu\times\hat{\mathbf r}}{r^2}.$$

This operator is even under parity, so it does not mix $2s_{1/2}$ with the degenerate $2p_{1/2}$ level. Within the $s$ doublet, the two products of upper and lower components give

$$-i\left(\boldsymbol\sigma\cdot\mathbf A\,\sigma_r-\sigma_r\,\boldsymbol\sigma\cdot\mathbf A\right)=2\,\boldsymbol\sigma\cdot(\mathbf A\times\hat{\mathbf r}).$$

Here $(\boldsymbol\mu\times\hat{\mathbf r})\times\hat{\mathbf r}=\hat{\mathbf r}(\boldsymbol\mu\cdot\hat{\mathbf r})-\boldsymbol\mu$, whose angular average is $(\tfrac13-1)\boldsymbol\mu=-\tfrac23\boldsymbol\mu$. The effective interaction is therefore

$$H'_{\rm eff}=W\,\boldsymbol\sigma\cdot\boldsymbol\mu,\qquad W=-\frac43\,\frac{\mu_0}{4\pi}\,ec\,k^2\,C_{-2},\qquad C_s=\int_0^\infty x^sPQ\,dx. \tag{2}$$

The factor $k^2$ comes from $k\,dr/r^2=k^2dx/x^2$.

For $F=I+\tfrac12$ and $F=I-\tfrac12$, the operator $\boldsymbol\sigma\cdot\mathbf I=F(F+1)-I(I+1)-\tfrac34$ equals $I$ and $-(I+1)$. The splitting is

$$\Delta E=W\,\frac{\mu_I}{I}\,(2I+1).$$

**Fermi limit.** For small $\zeta$ the state extends over $x\sim1/\zeta$, where $\varepsilon+1+\zeta/x\to2$. The first equation of (1) then gives $Q\simeq\tfrac12x(P/x)'$, and the integrand becomes a total derivative:

$$C_{-2}\to\frac12\int_0^\infty\frac Px\left(\frac Px\right)'dx=-\frac14\left(\frac Px\right)^2_{x=0}=-\frac{\pi|\psi_n(0)|^2}{k^3}=-\frac{\zeta^3}{n^3}.$$

The third form uses $|\psi|^2=k^3(P/x)^2/4\pi$, and the last uses $1/(ka_0)=\alpha$. Inserting the density form into (2) gives

$$W\to\frac{\mu_0}{3}\frac{e\hbar}{m}|\psi_n(0)|^2=\frac23\mu_0\mu_B|\psi_n(0)|^2,$$

which is the Fermi contact coupling. In the Dirac form the integrand is not confined to the nucleus: it builds up over atomic distances, and at small $\zeta$ the region $r<a_0/Z$ supplies $1-e^{-2}\approx86\%$ of the integral for 1s and about 91% for 2s and 3s (at $Z=80$ these shares rise to about 94% and 98%); the density at the nucleus appears because the integral of a derivative is fixed by its end point. Since the spin and nuclear factors cancel in the ratio,

$$R_n=-\frac{n^3}{\zeta^3}\,C_{-2}. \tag{3}$$

## First derivation: explicit radial functions

### Series and energies

Bound solutions decay as $e^{-\lambda x}$ with $\lambda=\sqrt{1-\varepsilon^2}$. Write

$$P=e^{-\lambda x}\sum_{j\ge0}a_jx^{\gamma+j},\qquad Q=e^{-\lambda x}\sum_{j\ge0}b_jx^{\gamma+j}.$$

The coefficients of $x^{\gamma+j-1}$ in (1) give

$$(\gamma+j-1)a_j-\zeta b_j=\lambda a_{j-1}+(1+\varepsilon)b_{j-1}, \tag{4}$$
$$(\gamma+j+1)b_j+\zeta a_j=\lambda b_{j-1}+(1-\varepsilon)a_{j-1}. \tag{5}$$

For $j=0$ the right sides vanish, and a nonzero solution needs $\gamma^2-1+\zeta^2=0$. This fixes the exponent. The negative root would give a density $x^{-2\gamma}$, which is not integrable at the origin for $\gamma>1/2$. The positive root gives $b_0/a_0=-\zeta/(1+\gamma)$.

At large $j$, each step multiplies $(a,b)$ by $1/j$ times a matrix with diagonal entries $\lambda,\lambda$ and off-diagonal entries $1+\varepsilon,1-\varepsilon$. Its eigenvalues are $2\lambda$ and $0$. An unending series thus grows as $e^{2\lambda x}$ and spoils the decay, so the series must end, at $j=n-1$ say. The right side of (4) for the next $j$ must then vanish:

$$b_{n-1}=-\frac{\lambda}{1+\varepsilon}\,a_{n-1}. \tag{6}$$

Because $\lambda^2=(1+\varepsilon)(1-\varepsilon)$, the right side of (4) times $\lambda$ equals that of (5) times $1+\varepsilon$. Equating the left sides at $j=n-1$ and using (6) gives

$$\lambda(\nu-1)+\zeta(1-\varepsilon)=-\lambda(\nu+1)+\zeta(1+\varepsilon),$$

after division by $a_{n-1}$. Hence $\lambda\nu=\zeta\varepsilon$. Squaring, with $\lambda^2=1-\varepsilon^2$, yields

$$\varepsilon=\frac\nu N,\qquad \lambda=\frac\zeta N. \tag{7}$$

### The 1s state

For $n=1$, $\nu=\gamma$ and $N=1$, so $\varepsilon=\gamma$ and $\lambda=\zeta$. The functions are $P=a_0x^\gamma e^{-\zeta x}$ and $Q=-\zeta P/(1+\gamma)$. Since $\zeta^2=(1-\gamma)(1+\gamma)$,

$$1+\frac{Q^2}{P^2}=1+\frac{1-\gamma}{1+\gamma}=\frac{2}{1+\gamma}.$$

Dividing the integral of $PQ/x^2$ by the norm gives

$$C_{-2}=-\frac{\zeta}{1+\gamma}\,\frac{1+\gamma}{2}\,(2\zeta)^2\,\frac{\Gamma(2\gamma-1)}{\Gamma(2\gamma+1)}=-\frac{\zeta^3}{\gamma(2\gamma-1)}.$$

The last step uses $\Gamma(2\gamma+1)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)$. Equation (3) now gives

$$R_1=\frac1{\gamma(2\gamma-1)}. \tag{8}$$

To order $\zeta^2$, $\gamma=1-\zeta^2/2$ and $2\gamma-1=1-\zeta^2$. Their inverses contribute $\tfrac12$ and $1$, so the Breit correction is $\tfrac32\zeta^2$.

The integrand behaves as $x^{2\gamma-2}$ near the nucleus. Its integral converges there for $\gamma>1/2$, and the factor $2\gamma-1$ records the approach to divergence.

### The 2s state

For $n=2$, $\nu=1+\gamma=N^2/2$, and therefore

$$\varepsilon=\frac N2,\qquad 2\gamma=N^2-2,\qquad \zeta^2=\frac{N^2(4-N^2)}4.$$

The lower coefficients are $b_0=-2\zeta a_0/N^2$ and, from (6), $b_1=-2\zeta a_1/[N(N+2)]$. In equation (4) with $j=1$, the factor multiplying $a_1$ is

$$\gamma+\frac{2\zeta^2}{N(N+2)}=\frac{N^2-2}{2}+\frac{N(2-N)}2=N-1,$$

and the right side is

$$a_0\left[\frac\zeta N-\frac{N+2}{2}\,\frac{2\zeta}{N^2}\right]=-\frac{2\zeta}{N^2}a_0.$$

Thus $a_1/a_0=-2\zeta/[N^2(N-1)]$. With $y=2\lambda x=2\zeta x/N$,

$$P=a_0x^\gamma e^{-y/2}(1-py),\qquad Q=-\frac{2\zeta}{N^2}a_0x^\gamma e^{-y/2}(1-qy),$$
$$p=\frac1{N(N-1)},\qquad q=\frac1{(N-1)(N+2)}.$$

The integral of $PQ/x^2$ contains $\Gamma(2\gamma-1)$ times

$$T=1-(p+q)(2\gamma-1)+pq\,2\gamma(2\gamma-1).$$

Put $2\gamma-1=N^2-3$ and $2\gamma=N^2-2$. Over the common denominator $N(N-1)^2(N+2)$, the numerator is

$$(N^4-3N^2+2N)-2(N^2-1)(N^2-3)+(N^2-2)(N^2-3)=2N,$$

so $T=2/[(N-1)^2(N+2)]$.

The norm contains $\Gamma(2\gamma+1)$ times the sum of an upper and a lower part. With $2\gamma+1=(N-1)(N+1)$ and $2\gamma+2=N^2$, the upper part is

$$1-\frac{2(N+1)}N+\frac{N+1}{N-1}=\frac2{N(N-1)}.$$

The lower part carries the weight $4\zeta^2/N^4=(4-N^2)/N^2$:

$$\frac{4-N^2}{N^2}\left[1-\frac{2(N+1)}{N+2}+\frac{N^2(N+1)}{(N-1)(N+2)^2}\right]=\frac{4-N^2}{N^2}\,\frac{2N}{(N-1)(N+2)^2}.$$

The bracket follows from the numerator $(N^3+3N^2-4)-2(N^3+2N^2-N-2)+(N^3+N^2)=2N$. Adding the two parts,

$$D=\frac2{N(N-1)}\left[1+\frac{2-N}{N+2}\right]=\frac8{N(N-1)(N+2)}.$$

The change of variable to $y$ leaves a factor $(2\lambda)^2=4\zeta^2/N^2$ in the ratio. Since $T/D=N/[4(N-1)]$,

$$C_{-2}=-\frac{2\zeta}{N^2}\,\frac{4\zeta^2}{N^2}\,\frac{1}{2\gamma(2\gamma-1)}\,\frac{N}{4(N-1)}=-\frac{\zeta^3}{N^3(N-1)\gamma(2\gamma-1)}.$$

Hence

$$R_2=\frac{8}{N^3(N-1)\gamma(2\gamma-1)}=\frac{8(N+1)}{N^3\gamma(4\gamma^2-1)}, \tag{9}$$

where the second form uses $(N-1)(N+1)=2\gamma+1$.

To order $\zeta^2$, $N^2=4-\zeta^2$ and $N=2-\zeta^2/4$. In the first form of (9), the factors $N^{-3}$, $(N-1)^{-1}$, $\gamma^{-1}$ and $(2\gamma-1)^{-1}$ contribute

$$\frac38+\frac14+\frac12+1=\frac{17}8.$$

Dividing (9) by (8) gives $R_2/R_1=8/[N^3(N-1)]=1+\tfrac58\zeta^2+\dots$. The factor $2\gamma-1$, which signals the divergence at the nucleus, cancels in this ratio.

## Second derivation: moments and the energy

The same integral follows without radial polynomials or gamma functions. Besides $C_s$, define

$$A_s=\int_0^\infty x^s(P^2+Q^2)dx,\qquad B_s=\int_0^\infty x^s(P^2-Q^2)dx.$$

Equations (1) give

$$(P^2+Q^2)'=\frac2x(P^2-Q^2)+4PQ,$$
$$(P^2-Q^2)'=\frac2x(P^2+Q^2)+4\left(\varepsilon+\frac\zeta x\right)PQ,$$
$$(PQ)'=(P^2+Q^2)-\left(\varepsilon+\frac\zeta x\right)(P^2-Q^2).$$

Multiply each by $x^s$ and integrate by parts. Near the origin the boundary terms behave as $x^{2\gamma+s}$. They vanish for the values $s=1,0,-1$ used here if $\gamma>1/2$. Then

$$-sA_{s-1}=2B_{s-1}+4C_s, \tag{10}$$
$$-sB_{s-1}=2A_{s-1}+4\varepsilon C_s+4\zeta C_{s-1}, \tag{11}$$
$$-sC_{s-1}=A_s-\varepsilon B_s-\zeta B_{s-1}. \tag{12}$$

**Moments from $s=0$ and $s=1$.** With $A_0=1$, the case $s=0$ gives

$$B_{-1}=-2C_0,\qquad A_{-1}=-2\varepsilon C_0-2\zeta C_{-1},\qquad \zeta B_{-1}=1-\varepsilon B_0.$$

For $s=1$, (10) gives $4C_1=-1-2B_0$. The $s=0$ relations give $4\zeta C_0=-2(1-\varepsilon B_0)$. Substituting both into (11),

$$-B_0=2-\varepsilon(1+2B_0)-2(1-\varepsilon B_0)=-\varepsilon.$$

So $B_0=\varepsilon$. With $1-\varepsilon^2=\zeta^2/N^2$ from (7),

$$B_{-1}=\frac{1-\varepsilon^2}\zeta=\frac\zeta{N^2},\qquad C_0=-\frac\zeta{2N^2}.$$

**The mean inverse radius.** In units of $mc^2$, the coupling $\zeta$ enters the Hamiltonian through $-\zeta/x$. The Hellmann–Feynman theorem gives $A_{-1}=-d\varepsilon/d\zeta$. Since $d\nu/d\zeta=-\zeta/\gamma$, differentiating $\varepsilon=\nu/N$ gives

$$\frac{d\varepsilon}{d\zeta}=\frac{\zeta^2(d\nu/d\zeta)-\nu\zeta}{N^3},\qquad A_{-1}=\frac{\zeta(\zeta^2+\nu\gamma)}{\gamma N^3}.$$

The $s=0$ relation for $A_{-1}$ then yields

$$-2\zeta C_{-1}=A_{-1}+2\varepsilon C_0=\frac{\zeta(\zeta^2+\nu\gamma)}{\gamma N^3}-\frac{\nu\zeta}{N^3}=\frac{\zeta^3}{\gamma N^3},$$

and hence $C_{-1}=-\zeta^2/(2\gamma N^3)$.

**Closing the chain with $s=-1$.** Equation (10) gives $A_{-2}=2B_{-2}+4C_{-1}$. Inserted into (11), this becomes

$$-3B_{-2}=4(2+\varepsilon)C_{-1}+4\zeta C_{-2}.$$

Equation (12) reads $C_{-2}=A_{-1}-\varepsilon B_{-1}-\zeta B_{-2}$. The $s=0$ relations show that $A_{-1}-\varepsilon B_{-1}=-2\zeta C_{-1}$. Multiplying by 3 and eliminating $B_{-2}$,

$$3C_{-2}=-6\zeta C_{-1}+4\zeta(2+\varepsilon)C_{-1}+4\zeta^2C_{-2}.$$

Because $3-4\zeta^2=4\gamma^2-1$,

$$C_{-2}=\frac{2\zeta(2\varepsilon+1)}{4\gamma^2-1}C_{-1}=-\frac{\zeta^3(2\varepsilon+1)}{\gamma N^3(4\gamma^2-1)}.$$

By (3), for every $ns$ state,

$$R_n=\frac{n^3(2\varepsilon+1)}{N^3\gamma(4\gamma^2-1)}. \tag{13}$$

For $n=1$, $\varepsilon=\gamma$ and $N=1$; the factor $2\gamma+1$ cancels and (8) returns. For $n=2$, $2\varepsilon+1=N+1$, which gives (9).

To expand (13), write $2\varepsilon+1=(2\nu+N)/N$. To order $\zeta^2$,

$$N=n\left[1-\frac{n-1}{2n^2}\zeta^2\right],\qquad 2\nu+N=3n\left[1-\frac{3n-1}{6n^2}\zeta^2\right].$$

The factors $N^{-4}$, $2\nu+N$, $\gamma^{-1}$ and $(4\gamma^2-1)^{-1}$ then give the coefficient of $\zeta^2$ in $R_n$ as

$$\frac{2(n-1)}{n^2}-\frac{3n-1}{6n^2}+\frac12+\frac43=\frac{11}6+\frac3{2n}-\frac{11}{6n^2}.$$

It equals $3/2$ for $n=1$ and $17/8$ for $n=2$. The number $17/8$ also appears as the $\zeta^4$ coefficient of $R_1$; the two must not be confused.

## A worked example

Take a model one-electron ion with $Z=30$, $I=1/2$ and $\mu_I$ equal to one nuclear magneton $\mu_N$. Then $\zeta=0.218921$, $\zeta^2=0.047926$ and $\gamma=0.975743$. Here $(\mu_I/I)(2I+1)=4\mu_N$, so the Fermi splitting is $\tfrac83\mu_0\mu_B\mu_N|\psi_n(0)|^2$. The 1s density $5.800\times10^{34}\ \mathrm{m^{-3}}$ gives 56.82 meV; the 2s density is eight times smaller and gives 7.103 meV.

For 1s,

$$R_1=\frac1{0.975743\times0.951486}=1.0771,$$
$$\Delta E_{1s}=56.82\times1.0771=61.20\ \mathrm{meV},$$

or 14.80 THz as a frequency. For 2s, $N=1.987834$ and

$$R_2=\frac{8\times2.987834}{(1.987834)^3\times0.975743\times2.8083}=1.1105,$$
$$\Delta E_{2s}=7.103\times1.1105=7.888\ \mathrm{meV},$$

or 1.907 THz. The leading corrections alone give the factors 1.0719 and 1.1018, which contain about 93% and 92% of the respective relativistic increases.

At $Z=80$ the full factors are 1.974 and 2.534, against 1.511 and 1.724 from the leading terms. The expansion then misses about half of the increase in each case. The numerical check obtains these factors by diagonalizing the radial Dirac operator. All these numbers belong to the point model. Spreading the nuclear charge uniformly over a sphere, with the dipole kept as a point, lowers the factors by about 0.6% at $Z=30$ (radius 5.1 fm, about 0.4 meV in the 1s splitting) and by 9 to 10% at $Z=80$ (radius 7.0 fm, giving 1.79 and 2.28). At $Z=110$ (radius 7.7 fm) the 1s factor falls from 8.70 to 3.72. For real heavy ions the point formula thus fails well before its divergence.

## What each derivation assumes

Both derivations rest on the same physical model: a pure Coulomb potential, a point dipole and first-order perturbation theory. Both need $\gamma>1/2$, that is $\zeta<\sqrt3/2$, or $Z$ below about 118.7. The first derivation meets this condition as convergence at the origin of the radial integral that gives $\Gamma(2\gamma-1)$; the second meets it as the vanishing of boundary terms at $s=-1$. Bound $s$ solutions continue to exist for $\sqrt3/2<\zeta<1$, but there the first-order splitting of the point model diverges. The formula then fails even though the energy (7) stays finite. In that range the negative root $x^{-\gamma}$ is also square-integrable, so normalizability alone no longer selects (7); keeping only the root $x^{\gamma}$ is then an added boundary condition at the origin.

The first derivation assumes that the radial functions are known explicitly. It must be repeated for each $n$, and its algebra grows with the number of polynomial terms. In return it shows where the divergence at $\gamma=1/2$ arises, namely at the nucleus, through the factor $x^{2\gamma-2}$ in the integrand. If the charge distribution is changed, the integral $C_{-2}$ can still be evaluated with new radial functions. For an extended magnetization, the new vector potential must also be put into the integrand.

The second derivation needs less about the state: its behaviour as $x^\gamma$ at the origin, its decay at infinity, and the energy as a differentiable function of $\zeta$. That energy was taken from the series argument, so the two routes share equation (7), but they evaluate the hyperfine integral independently. The second route covers all $n$ at once. Its price is a stronger dependence on the Coulomb form: the term $\zeta/x$ connects neighbouring moments, and this is what lets the chain close. For another potential, (11) and (12) acquire integrals of that potential, and the three values of $s$ no longer suffice in general.

## Table of computed values

```
model: Z = 30, I = 0.5, moment = 1 mu_N
fine-structure constant alpha = 0.007297353
zeta = Z alpha = 0.218921
zeta^2 = 0.047926
gamma = 0.975743
1s: N = 1.000000, E/(m c^2) = 0.975743
1s: Schroedinger density at nucleus = 5.79977e+34 m^-3
1s: integral of P Q / r^2 = -7.57861e+22 m^-2
1s: Fermi splitting = 56.8205 meV
1s: Dirac splitting = 61.2023 meV
1s: Dirac splitting = 14.7986 THz
1s: Dirac/Fermi factor = 1.077116
1s: factor to order zeta^2 = 1.071889
2s: N = 1.987834, E/(m c^2) = 0.993917
2s: Schroedinger density at nucleus = 7.24971e+33 m^-3
2s: integral of P Q / r^2 = -9.76708e+21 m^-2
2s: Fermi splitting = 7.1026 meV
2s: Dirac splitting = 7.8876 meV
2s: Dirac splitting = 1.9072 THz
2s: Dirac/Fermi factor = 1.110524
2s: factor to order zeta^2 = 1.101843
8 x (2s splitting)/(1s splitting) = 1.031016
1 + (5/8) zeta^2 = 1.029954
Z | 1s factor | 1s leading | 2s factor | 2s leading
10 | 1.00805 | 1.00799 | 1.01142 | 1.01132
30 | 1.07712 | 1.07189 | 1.11052 | 1.10184
60 | 1.39365 | 1.28756 | 1.58740 | 1.40737
80 | 1.97442 | 1.51121 | 2.53391 | 1.72422
1s series coefficients of zeta^2, zeta^4: 3/2, 17/8
2s series coefficients of zeta^2, zeta^4: 17/8, 449/128
coefficients of zeta^2 from diagonalization, 1s 2s 3s: 1.4999, 2.1249, 2.1295
Z at which gamma = 1/2: 118.68
largest relative error, energies and moments: 5e-08
largest relative error, splitting factors: 5e-08
```
